# Debugging a numerical check: Replacing the Redundant Charge Balance in a Global Plasma Model

```python
"""Redundant charge balance in a steady global plasma model.

Result under test: if volume reactions conserve charge and the net wall current
is zero, the charge vector q is a left null vector of the Jacobian J. Replacing
the row of charged species k by q gives determinant q_k times the product of the
remaining eigenvalues of J, hence full rank when the zero eigenvalue is simple.
Species: e, M+, A+, A-, A, M (M is a diatomic molecule, A its atom).
Last unknown: electron energy density W = 1.5 n_e T_e, with T_e in eV.
Internal units are m, s, eV; variables are divided by fixed positive scales.
"""
import numpy as np
import sympy as sp
from scipy import constants as C
from scipy.integrate import solve_ivp
from scipy.optimize import brentq
from scipy.special import gamma, gammaincc

EL, MP, AP, AN, A, M = range(6)
CHARGE = np.array([-1., 1., 1., -1., 0., 0., 0.])
SCALE = np.array([1e17, 1e17, 1e17, 1e17, 1e20, 1e20, 5e17])

# label, prefactor (m3/s), threshold (eV), two reactants, species changes
REACTIONS = [
    ("e+M -> M+ +2e", 1e-14, 13., EL, M, (1, 1, 0, 0, 0, -1)),
    ("e+A -> A+ +2e", 2e-14, 14., EL, A, (1, 0, 1, 0, -1, 0)),
    ("e+M -> A- +A", 3e-17, 0., EL, M, (-1, 0, 0, 1, 1, -1)),
    ("e+M -> 2A+e", 7e-15, 6., EL, M, (0, 0, 0, 0, 2, -1)),
    ("e+M+ -> 2A", 1e-14, 0., EL, MP, (-1, -1, 0, 0, 2, 0)),
    ("M+ +A- -> M+A", 5e-14, 0., MP, AN, (0, -1, 0, -1, 1, 1)),
    ("A+ +A- -> 2A", 5e-14, 0., AP, AN, (0, 0, -1, -1, 2, 0)),
    ("e+A- -> A+2e", 5e-14, 3., EL, AN, (1, 0, 0, -1, 1, 0)),
    ("A- +A -> M+e", 2e-16, 0., AN, A, (1, 0, 0, -1, -1, 1)),
    ("A+ +M -> M+ +A", 2e-17, 0., AP, M, (0, 1, -1, 0, 1, -1)),
    ("e+M excitation", 5e-15, 5., EL, M, (0, 0, 0, 0, 0, 0)),
    ("e+A excitation", 5e-15, 5., EL, A, (0, 0, 0, 0, 0, 0)),
]
K_META = 1e-16  # detachment by metastable M, m3/s; used only for sizing
OTHER = [
    (1, 0, 0, -1, 1, 0),    # metastable detachment
    (-1, -1, 0, 0, 0, 1),   # M+ and electron neutralize at wall
    (-1, 0, -1, 0, 1, 0),   # A+ and electron neutralize at wall
    (0, 0, 0, 0, -2, 1),    # atoms recombine at wall
    (0, 0, 0, 0, 0, 1),     # feed
    (0, 0, 0, 0, -1, 0),    # pumping of atoms
    (0, 0, 0, 0, 0, -1),    # pumping of molecules
]
STOICH = np.array([r[5] for r in REACTIONS] + OTHER).T

RADIUS, LENGTH = 0.15, 0.10
VOLUME = np.pi * RADIUS**2 * LENGTH
END_AREA = 2 * np.pi * RADIUS**2
SIDE_AREA = 2 * np.pi * RADIUS * LENGTH
AREA = END_AREA + SIDE_AREA
POWER, FLOW_SCCM, PUMP_SPEED = 500., 50., 0.10
GAS_T, WALL_PROB, ION_SIGMA = 500., 0.05, 1e-18
MASS_M, MASS_A = 32 * C.atomic_mass, 16 * C.atomic_mass
FEED = FLOW_SCCM * 1e-6 * C.atm / (C.k * 273.15) / 60 / VOLUME
PUMP = PUMP_SPEED / VOLUME
ATOM_SPEED = np.sqrt(8 * C.k * GAS_T / (np.pi * MASS_A))
ATOM_WALL = (2 * WALL_PROB / (2 - WALL_PROB)) * ATOM_SPEED * AREA / (4 * VOLUME)
WALL_ENERGY = 2.5 + 0.5 * np.log(MASS_M / (2 * np.pi * C.m_e))


def edge_factors(x):
    """Ratios of edge to centre density at ends and side."""
    path = 1 / ((x[A] + x[M]) * ION_SIGMA)
    return (0.86 / np.sqrt(3 + LENGTH / (2 * path)),
            0.80 / np.sqrt(4 + RADIUS / path))


def electron_wall_rate(x, te, sheath):
    """Electron loss against a retarding sheath voltage."""
    h_end, h_side = edge_factors(x)
    speed = np.sqrt(8 * C.e * te / (np.pi * C.m_e))
    open_area = h_end * END_AREA + h_side * SIDE_AREA
    return x[EL] * speed / 4 * np.exp(-sheath / te) * open_area / VOLUME


def balances(y, edge_correction=False, metastable=0., flow=1., sheath=None):
    """Scaled time derivatives, all in 1/s."""
    x = y * SCALE
    te = 2 * x[6] / (3 * x[EL])
    rates, heat_loss = [], 0.
    for _, pre, threshold, i, j, change in REACTIONS:
        rate = pre * np.exp(-threshold / te) * x[i] * x[j]
        rates.append(rate)
        heat_loss = heat_loss + threshold * rate
        if change[EL] < 0:
            heat_loss = heat_loss + 1.5 * te * rate
    h_end, h_side = edge_factors(x)
    loss_area = h_end * END_AREA + h_side * SIDE_AREA
    if edge_correction:
        alpha = x[AN] / x[EL]
        temp_ratio = te / (C.k * GAS_T / C.e)
        loss_area = loss_area * (1 + 3 * alpha / temp_ratio) / (1 + alpha)
    wall_m = x[MP] * np.sqrt(C.e * te / MASS_M) * loss_area / VOLUME
    wall_a = x[AP] * np.sqrt(C.e * te / MASS_A) * loss_area / VOLUME
    heat_loss = heat_loss + WALL_ENERGY * te * (wall_m + wall_a)
    rates += [K_META * metastable * x[M] * x[AN], wall_m, wall_a,
              ATOM_WALL * x[A] / 2, flow * FEED,
              flow * PUMP * x[A], flow * PUMP * x[M]]
    change = STOICH @ np.array(rates)
    if sheath is not None:
        change[EL] += wall_m + wall_a - electron_wall_rate(x, te, sheath)
    return np.append(change, POWER / (C.e * VOLUME) - heat_loss) / SCALE


def jacobian(y, **options):
    """Complex-step derivative, free of subtraction error."""
    step = 1e-30
    return np.array([balances(y + 1j * step * unit, **options).imag / step
                     for unit in np.eye(len(y))]).T


def equilibrated(matrix):
    size = np.max(np.abs(matrix), axis=1)
    return matrix / size[:, None], size


def singular_ratios(matrix):
    s = np.linalg.svd(equilibrated(matrix)[0], compute_uv=False)
    return s / s[0]


def rank(matrix):
    return int(np.sum(singular_ratios(matrix) > 1e-11))


def repaired(matrix, row):
    result = matrix.copy()
    result[row] = CHARGE
    return result


def newton(y, row=EL, **options):
    """Damped Newton; row=None retains all balances and uses least squares."""
    y = y.copy()
    for count in range(1, 101):
        value, matrix = balances(y, **options), jacobian(y, **options)
        if row is not None:
            value[row] = CHARGE @ y
            matrix = repaired(matrix, row)
        matrix, size = equilibrated(matrix)
        if row is None:
            step = np.linalg.lstsq(matrix, -value / size, rcond=1e-11)[0]
        else:
            step = np.linalg.solve(matrix, -value / size)
        relative = np.max(np.abs(step / y))
        y += step * min(1., 0.5 / max(relative, 1e-30))
        if relative < 1e-9:
            return y, count
    raise RuntimeError("Newton iteration did not converge")


def relax(y, duration):
    answer = solve_ivp(lambda t, z: balances(z), (0, duration), y,
                       method="BDF", jac=lambda t, z: jacobian(z),
                       rtol=1e-8, atol=1e-10)
    assert answer.success
    return answer.y[:, -1]


def temperature(y):
    return 2 * y[6] * SCALE[6] / (3 * y[EL] * SCALE[EL])


# Exact conservation laws from the reaction table.
open_laws = sp.Matrix(STOICH.T.tolist()).nullspace()
closed_laws = sp.Matrix(STOICH[:, :-3].T.tolist()).nullspace()
assert len(open_laws) == 1 and len(closed_laws) == 2
law = np.array(open_laws[0], dtype=float).ravel()
assert np.allclose(law / law[MP], CHARGE[:6])

# Neutral root by Newton, checked by evolution of all seven balances.
start = np.array([1e17, 9e16, 2e16, 1e16, 1e19, FEED / PUMP, 4.5e17]) / SCALE
assert abs(CHARGE @ start) < 1e-12
early = relax(start, 0.01)
root, iterations = newton(early)
late = relax(early, 3.)
assert np.allclose(root, late, rtol=1e-5)
assert abs(CHARGE @ root) < 1e-11
J = jacobian(root)
J_eq, row_size = equilibrated(J)
assert np.max(np.abs(balances(root) / row_size)) < 1e-9
other_root, _ = newton(early, row=MP)
assert np.allclose(root, other_root, rtol=1e-7)

# Singularity at the root and at states that are not neutral.
before = singular_ratios(J)
assert rank(J) == 6
rng = np.random.default_rng(4)
for _ in range(5):
    state = root * rng.uniform(0.5, 2., 7)
    assert abs(CHARGE @ state) > 1e-4
    assert rank(jacobian(state)) == 6
U, _, Vh = np.linalg.svd(J_eq)
left = U[:, -1] / row_size
left /= left[MP]
assert np.allclose(left, CHARGE, atol=1e-6)
right = Vh[-1]
simple_measure = abs(CHARGE @ right)
assert simple_measure > 1e-6
right = right / (CHARGE @ right)

# Determinant formula, full rank, and the neutral-row control.
eigen = np.linalg.eigvals(J)
eigen = eigen[np.argsort(np.abs(eigen))]
assert abs(eigen[0]) < 1e-6 * abs(eigen[1])
product = np.prod(eigen[1:]).real
for k in range(4):
    fixed = repaired(J, k)
    assert rank(fixed) == 7
    assert np.isclose(np.linalg.det(fixed), CHARGE[k] * product, rtol=1e-5)
assert rank(repaired(J, A)) == 6
after = singular_ratios(repaired(J, EL))

# A closed chamber has a second redundancy; neutrality removes only one.
J_closed = jacobian(root, flow=0.)
assert rank(J_closed) == 5
assert rank(repaired(J_closed, EL)) == 6

# Added charge moves the steady state along the right null vector.
offset = 0.01 * root[EL]
ends = []
for sign in (1, -1):
    shifted = root.copy()
    shifted[MP] += sign * offset
    ends.append(relax(shifted, 3.))
    assert np.isclose(CHARGE @ ends[-1], sign * offset, rtol=1e-4)
response = (ends[0] - ends[1]) / (2 * offset)
response_error = np.max(np.abs(response - right)) / np.max(np.abs(right))
assert response_error < 5e-3

# Least squares without neutrality can converge to a charged root.
bad_start = root.copy()
bad_start[EL] *= 0.8
bad_root, _ = newton(bad_start, row=None)
bad_size = equilibrated(jacobian(bad_root))[1]
assert np.max(np.abs(balances(bad_root) / bad_size)) < 1e-8
bad_charge = CHARGE @ bad_root / bad_root[EL]
assert abs(bad_charge) > 1e-3

# Independent electron wall flux, with prescribed or unknown sheath voltage.
x, te = root * SCALE, temperature(root)
h_end, h_side = edge_factors(x)
loss_area = h_end * END_AREA + h_side * SIDE_AREA
ion_loss = (x[MP] * np.sqrt(C.e * te / MASS_M)
            + x[AP] * np.sqrt(C.e * te / MASS_A)) * loss_area / VOLUME
sheath = te * np.log(electron_wall_rate(x, te, 0.) / ion_loss)
J_sheath = jacobian(root, sheath=sheath)
assert rank(J_sheath) == 7
voltage_column = balances(root, sheath=sheath + 1e-30j).imag / 1e-30
enlarged = np.zeros((8, 8))
enlarged[:7, :7], enlarged[:7, 7] = J_sheath, voltage_column
enlarged[7, :7] = CHARGE
assert rank(enlarged) == 8
wrong_voltage, _ = newton(root, row=None, sheath=sheath + 0.1)
voltage_charge = CHARGE @ wrong_voltage / wrong_voltage[EL]
assert abs(voltage_charge) > 1e-3

# Minimal model: neutrality needs power balance to determine the density.
n, ni, T, N, P, E = sp.symbols("n ni T N P E", positive=True)
K, B = sp.Function("K")(T), sp.Function("B")(T)
ion_balance = K * N * n - B * ni
small = sp.Matrix([ni - n, ion_balance])
fixed_det = small.jacobian([n, ni]).det().subs(N, B / K)
assert sp.simplify(fixed_det) == 0
small = sp.Matrix([ni - n, ion_balance, P - B * ni * E])
full_det = small.jacobian([n, ni, T]).det().subs({ni: n, N: B / K})
expected = -(sp.diff(K, T) * B / K - sp.diff(B, T)) * n * B * E
assert sp.simplify(full_det - expected) == 0

# Sizes of neglected effects (sheath charge and its ne shift: order of magnitude only).
edge_density = h_end * (x[MP] + x[AP])
debye = np.sqrt(C.epsilon_0 * te / (C.e * edge_density))
sheath_width = np.sqrt(2) / 3 * debye * (2 * sheath / te)**0.75
wall_field = 4 * sheath / (3 * sheath_width)
space_charge = C.epsilon_0 * wall_field * AREA / (C.e * VOLUME * x[EL])
density_shift = right[EL] * space_charge
edge_root, _ = newton(root, edge_correction=True)
meta_root, _ = newton(root, metastable=0.1)


def druyvesteyn_tail(temp):
    b = (gamma(1.25) / gamma(0.75) / (1.5 * temp))**2
    return gammaincc(0.75, b * 13.**2)


maxwell_tail = gammaincc(1.5, 13. / te)
tail_ratio = druyvesteyn_tail(te) / maxwell_tail
te_druy = brentq(lambda t: druyvesteyn_tail(t) - maxwell_tail, te, 10 * te)

print(f"Radius, length: {RADIUS*100:.0f}, {LENGTH*100:.0f} cm")
print(f"Absorbed power: {POWER:.0f} W; feed: {FLOW_SCCM:.0f} sccm")
print(f"Pumping speed: {PUMP_SPEED*1000:.0f} L/s; gas: {GAS_T:.0f} K")
print(f"Atom wall recombination probability: {WALL_PROB:.2f}")
print(f"Ion-neutral cross section: {ION_SIGMA*1e4:.1e} cm2")
print("Rate = prefactor*exp(-threshold/Te):")
for label, pre, threshold, *_ in REACTIONS:
    print(f"  {label}: {pre*1e6:.1e} cm3/s, {threshold:.0f} eV")
print(f"Conservation laws, open/closed: {len(open_laws)}/{len(closed_laws)}")
for label, index in zip(("e", "M+", "A+", "A-", "A", "M"), range(6)):
    print(f"Density {label}: {x[index]*1e-6:.4e} cm^-3")
print(f"Electron temperature: {te:.4f} eV")
pressure = (x[A] + x[M]) * C.k * GAS_T / C.torr * 1000
print(f"Neutral pressure: {pressure:.2f} mTorr")
print(f"Newton iterations from the 10 ms state: {iterations}")
print("Singular ratios before:", " ".join(f"{s:.1e}" for s in before))
print("Singular ratios after:", " ".join(f"{s:.1e}" for s in after))
print(f"Rank before/after: {rank(J)}/{rank(repaired(J, EL))} of 7")
print(f"Rank after replacing neutral A row: {rank(repaired(J, A))}")
print(f"Closed rank before/after: {rank(J_closed)}/"
      f"{rank(repaired(J_closed, EL))}")
print("Left null vector:", " ".join(f"{v:.3f}" for v in left + 0.0))
print("Right null vector, scaled, q.v=1:",
      " ".join(f"{v:.3f}" for v in right))
print("Scales e,M+,A+,A-,A,M: " +
      " ".join(f"{s*1e-6:.0e}" for s in SCALE[:6]) + " cm^-3")
print(f"Scale W: {SCALE[6]*1e-6:.0e} eV/cm3")
print(f"|q.v| for unit scaled v: {simple_measure:.3e}")
print("Other eigenvalues, real parts:",
      " ".join(f"{v.real:.3e}" for v in eigen[1:]), "s^-1")
print(f"Repaired determinant: {np.linalg.det(repaired(J, EL)):.4e} s^-6")
print(f"Minus eigenvalue product: {-product:.4e} s^-6")
print(f"Charge-response discrepancy: {response_error:.1e}")
print(f"Unrepaired Newton root: charge/ne = {100*bad_charge:.2f} %")
print(f"  its electron density: {bad_root[EL]*SCALE[EL]*1e-6:.3e} cm^-3")
print(f"Zero-current sheath voltage: {sheath:.3f} V")
print(f"Sheath voltage in power balance: {(WALL_ENERGY-2.5)*te:.3f} V")
print(f"Voltage +0.1 V: charge/ne = {100*voltage_charge:.2f} %")
print(f"Sheath charge/ne: {100*space_charge:.3f} %; "
      f"ne shift: {100*density_shift:.3f} %")
print(f"Edge correction: ne {100*(edge_root[EL]/root[EL]-1):.2f} %, "
      f"Te {temperature(edge_root):.3f} eV")
print(f"10% metastables, k={K_META*1e6:.0e} cm3/s: "
      f"A- {100*(meta_root[AN]/root[AN]-1):.1f} %")
print(f"Druyvesteyn/Maxwell tail above 13 eV: {tail_ratio:.3f}")
print(f"Druyvesteyn Te for equal tail: {te_druy:.3f} eV")
print("finished without a failed check")
```

Output of this version:

```
Traceback (most recent call last):
  File "check.py", line 256, in <module>
    assert rank(enlarged) == 8
           ^^^^^^^^^^^^^^^^^^^
AssertionError
```

Likely cause: The fault was in the program: the derivative with respect to sheath voltage was taken by giving only the voltage an imaginary part, while the densities stayed real. The electron balance was then stored in a real array, which discarded the imaginary part, so the voltage column was falsely zero and the enlarged matrix could not reach rank 8. The densities are now passed as complex numbers for this derivative, and a new check compares the column with a central difference. The formulas, the model and all existing tests and tolerances are unchanged.

The change:

```diff
@@ -250,5 +250,12 @@
 J_sheath = jacobian(root, sheath=sheath)
 assert rank(J_sheath) == 7
-voltage_column = balances(root, sheath=sheath + 1e-30j).imag / 1e-30
+# The state must be complex too, or the imaginary part would be discarded.
+voltage_column = balances(root.astype(complex),
+                          sheath=sheath + 1e-30j).imag / 1e-30
+voltage_step = 1e-4
+central = (balances(root, sheath=sheath + voltage_step)
+           - balances(root, sheath=sheath - voltage_step)) / (2 * voltage_step)
+assert abs(voltage_column[EL]) > 1.
+assert np.allclose(voltage_column, central, rtol=1e-6, atol=1e-6)
 enlarged = np.zeros((8, 8))
 enlarged[:7, :7], enlarged[:7, 7] = J_sheath, voltage_column
@@ -328,4 +335,5 @@
 print(f"Zero-current sheath voltage: {sheath:.3f} V")
 print(f"Sheath voltage in power balance: {(WALL_ENERGY-2.5)*te:.3f} V")
+print(f"Rank with voltage unknown: {rank(enlarged)} of 8")
 print(f"Voltage +0.1 V: charge/ne = {100*voltage_charge:.2f} %")
 print(f"Sheath charge/ne: {100*space_charge:.3f} %; "
```

Output now:

```
Radius, length: 15, 10 cm
Absorbed power: 500 W; feed: 50 sccm
Pumping speed: 100 L/s; gas: 500 K
Atom wall recombination probability: 0.05
Ion-neutral cross section: 1.0e-14 cm2
Rate = prefactor*exp(-threshold/Te):
  e+M -> M+ +2e: 1.0e-08 cm3/s, 13 eV
  e+A -> A+ +2e: 2.0e-08 cm3/s, 14 eV
  e+M -> A- +A: 3.0e-11 cm3/s, 0 eV
  e+M -> 2A+e: 7.0e-09 cm3/s, 6 eV
  e+M+ -> 2A: 1.0e-08 cm3/s, 0 eV
  M+ +A- -> M+A: 5.0e-08 cm3/s, 0 eV
  A+ +A- -> 2A: 5.0e-08 cm3/s, 0 eV
  e+A- -> A+2e: 5.0e-08 cm3/s, 3 eV
  A- +A -> M+e: 2.0e-10 cm3/s, 0 eV
  A+ +M -> M+ +A: 2.0e-11 cm3/s, 0 eV
  e+M excitation: 5.0e-09 cm3/s, 5 eV
  e+A excitation: 5.0e-09 cm3/s, 5 eV
Conservation laws, open/closed: 1/2
Density e: 1.7498e+11 cm^-3
Density M+: 1.2327e+11 cm^-3
Density A+: 7.5517e+10 cm^-3
Density A-: 2.3803e+10 cm^-3
Density A: 1.1806e+14 cm^-3
Density M: 1.6487e+14 cm^-3
Electron temperature: 2.6416 eV
Neutral pressure: 14.65 mTorr
Newton iterations from the 10 ms state: 4
Singular ratios before: 1.0e+00 3.9e-01 3.0e-01 1.2e-01 8.0e-02 9.9e-03 7.4e-17
Singular ratios after: 1.0e+00 7.3e-01 3.6e-01 3.1e-01 1.3e-01 6.7e-02 1.0e-02
Rank before/after: 6/7 of 7
Rank after replacing neutral A row: 6
Closed rank before/after: 5/6
Left null vector: -1.000 1.000 1.000 -1.000 0.000 0.000 -0.000
Right null vector, scaled, q.v=1: -0.570 0.260 0.100 -0.070 -0.076 0.038 -0.305
Scales e,M+,A+,A-,A,M: 1e+11 1e+11 1e+11 1e+11 1e+14 1e+14 cm^-3
Scale W: 5e+11 eV/cm3
|q.v| for unit scaled v: 1.403e+00
Other eigenvalues, real parts: -1.415e+01 -4.926e+02 -2.382e+04 -3.821e+04 -4.771e+04 -1.556e+06 s^-1
Repaired determinant: -4.7096e+23 s^-6
Minus eigenvalue product: -4.7096e+23 s^-6
Charge-response discrepancy: 2.9e-06
Unrepaired Newton root: charge/ne = 23.56 %
  its electron density: 1.544e+11 cm^-3
Zero-current sheath voltage: 11.344 V
Sheath voltage in power balance: 12.067 V
Rank with voltage unknown: 8 of 8
Voltage +0.1 V: charge/ne = -36.33 %
Sheath charge/ne: 0.113 %; ne shift: -0.065 %
Edge correction: ne 7.38 %, Te 2.582 eV
10% metastables, k=1e-10 cm3/s: A- -4.0 %
Druyvesteyn/Maxwell tail above 13 eV: 0.070
Druyvesteyn Te for equal tail: 3.502 eV
finished without a failed check
```
